# Korhonen's Equation and the Effective Modulus of a Confined Metal Line: test program

```python
"""
Result under test: stress in a confined metal line obeys Korhonen's equation
    d(sigma)/dt = d/dx [ kappa (d(sigma)/dx + F/Omega) ],
    kappa = D_a B Omega/(k T),   1/B = 1/K_metal + 1/M.
sigma: hydrostatic stress (tension positive); F: drift force on an atom (+x);
Omega: atomic volume; D_a: atomic diffusivity; B: effective modulus;
M: area stiffness of the channel holding the line, pressure = M * dArea/Area.
A bare circular channel in a dielectric of shear modulus G has M = G.
f: vacancy formation volume divided by Omega.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve
from scipy.special import k0


def shear(young, nu):
    return young / (2 * (1 + nu))


def shell_stiffness(inner, outer, G, nu, M_out):
    """Closed formula: channel stiffness of a shell backed by stiffness M_out."""
    s, g = (outer / inner) ** 2, G / (1 - 2 * nu)
    return ((G * s * (g + M_out) - g * (G - M_out))
            / (G - M_out + s * (g + M_out)))


def series_modulus(K, M):
    return 1 / (1 / K + 1 / M)


def radial_energy_moduli(a, b, R, metal, liner, diel):
    """Radial finite elements, free outer surface at R. Atoms are deposited in
    the metal as transverse and axial stress-free strains. Returns the modulus
    for the energy-minimizing deposition and for isotropic deposition."""
    nodes = np.concatenate([np.linspace(0, a, 41), np.linspace(a, b, 21)[1:],
                            np.geomspace(b, R, 801)[1:]])
    n = len(nodes)
    K, F, C = np.zeros((n, n)), np.zeros((n, 2)), np.zeros((2, 2))
    deposit = np.array([[1.0, 0], [1, 0], [0, 1]])
    for i in range(n - 1):
        r0, r1 = nodes[i], nodes[i + 1]
        h, mid = r1 - r0, (r0 + r1) / 2
        G, nu = metal if mid < a else liner if mid < b else diel
        D = 2 * G * nu / (1 - 2 * nu) * np.ones((3, 3)) + 2 * G * np.eye(3)
        for point in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            r = mid + point * h / 2
            strain = np.array([[-1 / h, 1 / h],
                               [(r1 - r) / h / r, (r - r0) / h / r], [0, 0]])
            w = r * h / 2
            K[i:i + 2, i:i + 2] += w * strain.T @ D @ strain
            if mid < a:
                F[i:i + 2] += w * strain.T @ D @ deposit
                C += w * deposit.T @ D @ deposit
    H = (C - F[1:].T @ np.linalg.solve(K[1:, 1:], F[1:])) / (a * a / 2)
    trace = np.array([2.0, 1.0])
    isotropic = np.array([1.0, 1.0]) / 3
    return 1 / (trace @ np.linalg.solve(H, trace)), isotropic @ H @ isotropic


def channel_2d(a, layers, square, n_phi=32):
    """Plane-strain biquadratic finite elements for a pressurized channel.
    layers: (outer radius or half-width, G, nu, number of elements)."""
    radii, mats, start = [a], [], a
    for outer, G, nu, count in layers:
        radii.extend(np.geomspace(start, outer, 2 * count + 1)[1:])
        mats.extend([(G, nu)] * count)
        start = outer
    radii = np.array(radii)
    phi = np.linspace(0, np.pi / 2, 2 * n_phi + 1)
    shape = (1 / np.maximum(np.cos(phi), np.sin(phi)) if square
             else np.ones_like(phi))
    X = np.outer(radii, shape * np.cos(phi))
    Y = np.outer(radii, shape * np.sin(phi))
    xy = np.stack([X.ravel(), Y.ravel()], axis=1)
    ncol, nrow = len(phi), len(radii)
    conn = np.array([[(2 * i + p) * ncol + 2 * j + q
                      for p in range(3) for q in range(3)]
                     for i in range(len(mats)) for j in range(n_phi)])
    D = np.zeros((len(conn), 3, 3))
    for i, (G, nu) in enumerate(mats):
        lam = 2 * G * nu / (1 - 2 * nu)
        D[i * n_phi:(i + 1) * n_phi] = [[lam + 2 * G, lam, 0],
                                        [lam, lam + 2 * G, 0], [0, 0, G]]

    def N(s):
        return np.array([s * (s - 1) / 2, 1 - s * s, s * (s + 1) / 2])

    def dN(s):
        return np.array([s - 0.5, -2 * s, s + 0.5])

    points, weights = np.polynomial.legendre.leggauss(3)
    Ke = np.zeros((len(conn), 18, 18))
    for s, ws in zip(points, weights):
        for t, wt in zip(points, weights):
            ref = np.stack([np.kron(dN(s), N(t)), np.kron(N(s), dN(t))], axis=1)
            J = np.einsum('eni,nj->eij', xy[conn], ref)
            grad = np.einsum('nj,eji->eni', ref, np.linalg.inv(J))
            S = np.zeros((len(conn), 3, 18))
            S[:, 0, 0::2] = S[:, 2, 1::2] = grad[:, :, 0]
            S[:, 1, 1::2] = S[:, 2, 0::2] = grad[:, :, 1]
            factor = ws * wt * np.linalg.det(J)
            Ke += factor[:, None, None] * (S.transpose(0, 2, 1) @ D @ S)
    dof = np.stack([2 * conn, 2 * conn + 1], axis=2).reshape(len(conn), 18)
    rows = np.repeat(dof, 18, axis=1).ravel()
    cols = np.tile(dof, (1, 18)).ravel()
    size = 2 * len(xy)
    K = coo_matrix((Ke.ravel(), (rows, cols)), shape=(size, size)).tocsr()
    load = np.zeros(size)
    for j in range(n_phi):
        edge = np.arange(2 * j, 2 * j + 3)
        for t, wt in zip(points, weights):
            tangent = dN(t) @ xy[edge]
            load[2 * edge] += wt * N(t) * tangent[1]
            load[2 * edge + 1] -= wt * N(t) * tangent[0]
    fixed = np.zeros(size, dtype=bool)
    row_ids = np.arange(nrow) * ncol
    fixed[2 * row_ids + 1] = True
    fixed[2 * (row_ids + ncol - 1)] = True
    fixed[2 * (nrow - 1) * ncol:] = True
    free = np.where(~fixed)[0]
    u = spsolve(K[free][:, free].tocsc(), load[free],
                permc_spec='MMD_AT_PLUS_A')
    area = a * a if square else np.pi * a * a / 4
    return area / (load[free] @ u)


def blocked_line(x, t):
    """Stress/(S L) in a line with blocked ends; x in L, t in L^2/kappa."""
    n = np.arange(1, 4001, 2)
    modes = np.cos(np.pi * np.outer(np.atleast_1d(x), n))
    return (0.5 - np.atleast_1d(x)
            - 4 * modes @ (np.exp(-(n * np.pi) ** 2 * t) / (n * np.pi) ** 2))


# ---- Explicit vacancies and sinks against the reduced stress equation ----
f_test, storage, force, sink_time, cells = 0.7, 1.0, 1e-3, 1e-6, 80
dx = 1 / cells


def reduced_stress(y):
    # y holds relative vacancy excess and (B Omega/kT) * added sites
    return -(y[cells:] - (1 - f_test) * storage * y[:cells])


def vacancy_rate(y):
    v, s = y[:cells], reduced_stress(y)
    vm = 1 + (v[1:] + v[:-1]) / 2
    atom_flux = np.zeros(cells + 1)
    atom_flux[1:-1] = (np.diff(v) / dx + (1 - f_test) * vm * np.diff(s) / dx
                       + vm * force)
    created = (np.expm1(f_test * s) - v) / sink_time
    return np.concatenate([np.diff(atom_flux) / dx + created,
                           storage * created])


# Jacobian at the unstressed state, by central differences of safe size
delta = 1e-4
jacobian = np.array([(vacancy_rate(delta * e) - vacancy_rate(-delta * e))
                     / (2 * delta) for e in np.eye(2 * cells)]).T


def evolve(t_end, steps=2000):
    """Fixed number of linearly implicit steps of the nonlinear model."""
    dt = t_end / steps
    advance = dt * np.linalg.inv(np.eye(2 * cells) - dt * jacobian)
    y = np.zeros(2 * cells)
    for _ in range(steps):
        y = y + advance @ vacancy_rate(y)
    return reduced_stress(y)


kappa_test = storage / (1 + f_test ** 2 * storage)
t_early = 0.05 / kappa_test
end_model = evolve(t_early)[0] / force
end_theory = blocked_line(dx / 2, kappa_test * t_early)[0]
end_no_storage = blocked_line(dx / 2, storage * t_early)[0]
assert abs(end_model / end_theory - 1) < 0.01   # finite sink time and grid
assert abs(end_model / end_no_storage - 1) > 0.1
late = evolve(6.0)
drop = (late[0] - late[-1]) / (force * (1 - dx))
assert abs(drop - 1) < 0.005    # full atomic volume; f*Omega would give 1/f

# ---- Early-time law and saturated void length ----
assert abs(blocked_line(0, 0.02)[0] / (2 * np.sqrt(0.02 / np.pi)) - 1) < 1e-4
void_lengths = []
for t_start in (0.02, 0.1):
    m, dt = 200, 0.02
    h = 1 / m
    sig = blocked_line((np.arange(m) + 0.5) * h, t_start)
    lap = (np.diag(-2 * np.ones(m)) + np.diag(np.ones(m - 1), 1)
           + np.diag(np.ones(m - 1), -1)) / h ** 2
    lap[0, 0], lap[-1, -1] = -3 / h ** 2, -1 / h ** 2
    source = np.zeros(m)
    source[-1] = -1 / h      # zero total flux at the far end
    step = np.linalg.inv(np.eye(m) - dt * lap)
    length = 0.0
    for _ in range(500):
        sig = step @ (sig + dt * source)
        length += dt * (sig[0] / (h / 2) + 1)
    void_lengths.append(length)
assert max(abs(np.array(void_lengths) - 0.5)) < 1e-3

# ---- Example inputs: rough typical values, SI units ----
nm, GPa, MPa, hour = 1e-9, 1e9, 1e6, 3600.0
a, liner_t, L = 25 * nm, 2 * nm, 30e-6
b = a + liner_t
E_metal, nu_metal = 130 * GPa, 0.34
E_liner, nu_liner = 300 * GPa, 0.25
E_low, nu_low = 8 * GPa, 0.25
E_ox, nu_ox = 72 * GPa, 0.17
metal = (shear(E_metal, nu_metal), nu_metal)
liner = (shear(E_liner, nu_liner), nu_liner)
low = (shear(E_low, nu_low), nu_low)
oxide = (shear(E_ox, nu_ox), nu_ox)
K_metal = E_metal / (3 * (1 - 2 * nu_metal))
T, T_use, Omega, D_a = 573.0, 378.0, 1.18e-29, 1e-17
j, rho, Z, sigma_c, f = 2e10, 5e-8, 1.0, 100 * MPa, 0.7
E_act, E_vac = 0.9, 1.3
kT = const.k * T
kT_eV = kT / const.e
S = Z * const.e * rho * j / Omega

# ---- Effective modulus: formula against energy minimization ----
M_low = shell_stiffness(a, b, *liner, low[0])
M_ox = shell_stiffness(a, b, *liner, oxide[0])
B_low, B_ox = series_modulus(K_metal, M_low), series_modulus(K_metal, M_ox)
B_bare = series_modulus(K_metal, low[0])
R_near = 100 * nm
B_iso = {}
for name, diel, B_formula in (('low', low, B_low), ('oxide', oxide, B_ox)):
    B_num, B_iso[name] = radial_energy_moduli(a / nm, b / nm, 1000 * a / nm,
                                              metal, liner, diel)
    assert abs(B_num / B_formula - 1) < 1e-3
    assert B_iso[name] > B_num
B_num_bare, _ = radial_energy_moduli(a / nm, b / nm, 1000 * a / nm,
                                     metal, low, low)
assert abs(B_num_bare / B_bare - 1) < 1e-3
M_free = shell_stiffness(a, b, *liner, shell_stiffness(b, R_near, *low, 0.0))
M_clamp = shell_stiffness(a, b, *liner,
                          shell_stiffness(b, R_near, *low, 1e6 * K_metal))
B_free, B_clamp = (series_modulus(K_metal, M) for M in (M_free, M_clamp))
B_num_free, _ = radial_energy_moduli(a / nm, b / nm, R_near / nm,
                                     metal, liner, low)
assert abs(B_num_free / B_free - 1) < 1e-3
thin = 1e-4
assert abs(shell_stiffness(1, 1 + thin, *liner, 0.0)
           / (liner[0] * thin / (1 - nu_liner)) - 1) < 1e-3

# ---- Two-dimensional channels: circle as check, square as new case ----
far = 40 * a / nm


def lined(diel):
    return [(b / nm, liner[0] / GPa, liner[1], 3),
            (far, diel[0] / GPa, diel[1], 30)]


assert abs(channel_2d(a / nm, lined(low), False) * GPa / M_low - 1) < 5e-3
M_sq_low = channel_2d(a / nm, lined(low), True) * GPa
M_sq_fine = channel_2d(a / nm, lined(low), True, 48) * GPa
M_sq_ox = channel_2d(a / nm, lined(oxide), True) * GPa
assert abs(M_sq_low / M_sq_fine - 1) < 0.03   # singular corners: M converged only to a few percent
assert M_sq_low < M_sq_ox
B_sq_low = series_modulus(K_metal, M_sq_low)
B_sq_ox = series_modulus(K_metal, M_sq_ox)


# ---- Korhonen results for the example ----
def kappa(B):
    return D_a * B * Omega / kT


assert S * L / 2 > sigma_c
tau_c = brentq(lambda t: blocked_line(0, t)[0] - sigma_c / (S * L), 1e-4, 2)


def nucleation(B):
    return tau_c * L ** 2 / kappa(B)


def void(B):
    return S * L ** 2 / (2 * B)


t_half_line = np.pi * sigma_c ** 2 / (4 * kappa(B_low) * S ** 2)
jL_c = 2 * sigma_c * Omega / (Z * const.e * rho)

# ---- Sizes of neglected effects ----
# Line load in an elastic solid: full point-force kernel against K0 estimate
q_test, nu_test = 0.05, 0.25
kernel = quad(lambda z: ((3 - 4 * nu_test) / np.sqrt(1 + z * z)
                         + z * z / (1 + z * z) ** 1.5),
              0, np.inf, weight='cos', wvar=q_test, epsabs=1e-6)[0]
full = 2 * kernel / (16 * np.pi * (1 - nu_test))
assert 0.8 < full / (k0(q_test) / (2 * np.pi)) < 1
diff_length = np.sqrt(kappa(B_low) * nucleation(B_low))
qa = a / diff_length
axial = qa ** 2 * k0(qa) * M_low / (2 * low[0])
D_change = np.exp(f * Omega * sigma_c / kT) - 1
vac_storage = f ** 2 * np.exp(-E_vac / kT_eV) * B_low * Omega / kT
d_alpha, cooling = 14e-6, 50.0
thermal = 3 * B_low * d_alpha * cooling
height, k_low, k_ox = 1000 * nm, 0.3, 1.3
power = rho * j ** 2 * np.pi * a ** 2
heat_low, heat_ox = (power * np.log(2 * height / a) / (2 * np.pi * k)
                     for k in (k_low, k_ox))
D_heat = E_act / kT_eV * heat_low / T
use_factor = (np.exp(E_act * const.e / const.k * (1 / T_use - 1 / T))
              * T_use / T)


def show(label, value, unit=''):
    print(f'{label}: {value:.4g} {unit}'.rstrip())


show('Test: end stress, explicit vacancies', end_model, 'S L')
show('Test: end stress, reduced equation', end_theory, 'S L')
show('Test: steady stress drop / (F L/Omega)', drop)
show('Metal radius', a / nm, 'nm')
show('TaN liner thickness', liner_t / nm, 'nm')
show('Line length', L * 1e6, 'um')
print(f'Young moduli metal, TaN, low-k, silica: {E_metal/GPa:.0f}, '
      f'{E_liner/GPa:.0f}, {E_low/GPa:.0f}, {E_ox/GPa:.0f} GPa')
print(f'Poisson ratios, same order: {nu_metal}, {nu_liner}, {nu_low}, {nu_ox}')
show('Metal bulk modulus', K_metal / GPa, 'GPa')
print(f'Shear moduli TaN, low-k, silica: {liner[0]/GPa:.2f}, '
      f'{low[0]/GPa:.2f}, {oxide[0]/GPa:.2f} GPa')
print(f'Temperatures, test and use: {T:.0f}, {T_use:.0f} K')
show('Atomic volume', Omega / nm ** 3, 'nm^3')
show('Atomic diffusivity', D_a * 1e4, 'cm^2/s')
show('Current density', j / 1e10, 'MA/cm^2')
show('Resistivity', rho * 1e8, 'uOhm cm')
show('Effective charge number, magnitude', Z)
show('Critical stress', sigma_c / MPa, 'MPa')
show('Drift stress gradient S', S / 1e12, 'MPa/um')
show('Steady end stress S L/2', S * L / 2 / MPa, 'MPa')
show('Threshold product jL', jL_c / 100, 'A/cm')
show('B, low-k without liner', B_bare / GPa, 'GPa')
for name, M, B in (('low-k', M_low, B_low), ('silica', M_ox, B_ox)):
    print(f'Circular, {name}: M {M/GPa:.2f} GPa, B {B/GPa:.2f} GPa')
    print(f'  kappa {kappa(B)*1e4:.3e} cm^2/s, nucleation '
          f'{nucleation(B)/hour:.1f} h, void {void(B)/nm:.0f} nm')
show('Nucleation, low-k, half-line formula', t_half_line / hour, 'h')
for name, M, B in (('low-k', M_sq_low, B_sq_low),
                   ('silica', M_sq_ox, B_sq_ox)):
    print(f'Square, {name}: M {M/GPa:.2f} GPa, B {B/GPa:.2f} GPa')
    print(f'  nucleation {nucleation(B)/hour:.1f} h, void {void(B)/nm:.0f} nm')
show('Square low-k M, finer mesh', M_sq_fine / GPa, 'GPa')
print(f'B if deposition stays isotropic, low-k, silica: '
      f'{B_iso["low"]/GPa:.2f}, {B_iso["oxide"]/GPa:.2f} GPa')
print(f'B, low-k, boundary at {R_near/nm:.0f} nm free, clamped: '
      f'{B_free/GPa:.2f}, {B_clamp/GPa:.2f} GPa')
show('Diffusion length at nucleation, low-k', diff_length * 1e6, 'um')
show('Axial / transverse area strain, axial pull alone', axial)
show('Vacancy formation volume / atomic volume', f)
show('Diffusivity change at critical stress', 100 * D_change, '%')
show('Vacancy formation energy', E_vac, 'eV')
show('Vacancy storage / elastic storage', vac_storage)
print(f'Expansion mismatch {d_alpha*1e6:.0f} ppm/K, cooling {cooling:.0f} K')
show('Thermal stress after atoms redistribute, low-k', thermal / MPa, 'MPa')
print(f'Thermal conductivity low-k, silica: {k_low}, {k_ox} W/(m K)')
show('Height above heat sink', height / nm, 'nm')
print(f'Joule heating low-k, silica: {heat_low:.3f}, {heat_ox:.3f} K')
show('Activation energy of diffusion', E_act, 'eV')
show('Diffusivity change by heating, low-k', 100 * D_heat, '%')
show('Time factor, use / test temperature', use_factor)
print('all tests passed')
```

Running it gives:

```
Test: end stress, explicit vacancies: 0.2458 S L
Test: end stress, reduced equation: 0.2458 S L
Test: steady stress drop / (F L/Omega): 1
Metal radius: 25 nm
TaN liner thickness: 2 nm
Line length: 30 um
Young moduli metal, TaN, low-k, silica: 130, 300, 8, 72 GPa
Poisson ratios, same order: 0.34, 0.25, 0.25, 0.17
Metal bulk modulus: 135.4 GPa
Shear moduli TaN, low-k, silica: 120.00, 3.20, 30.77 GPa
Temperatures, test and use: 573, 378 K
Atomic volume: 0.0118 nm^3
Atomic diffusivity: 1e-13 cm^2/s
Current density: 2 MA/cm^2
Resistivity: 5 uOhm cm
Effective charge number, magnitude: 1
Critical stress: 100 MPa
Drift stress gradient S: 13.58 MPa/um
Steady end stress S L/2: 203.7 MPa
Threshold product jL: 2946 A/cm
B, low-k without liner: 3.126 GPa
Circular, low-k: M 15.00 GPa, B 13.51 GPa
  kappa 2.015e-12 cm^2/s, nucleation 58.8 h, void 452 nm
Circular, silica: M 40.69 GPa, B 31.29 GPa
  kappa 4.667e-12 cm^2/s, nucleation 25.4 h, void 195 nm
Nucleation, low-k, half-line formula: 58.74 h
Square, low-k: M 3.86 GPa, B 3.75 GPa
  nucleation 211.8 h, void 1629 nm
Square, silica: M 26.79 GPa, B 22.36 GPa
  nucleation 35.5 h, void 273 nm
Square low-k M, finer mesh: 3.828 GPa
B if deposition stays isotropic, low-k, silica: 25.34, 40.05 GPa
B, low-k, boundary at 100 nm free, clamped: 13.25, 14.08 GPa
Diffusion length at nucleation, low-k: 6.532 um
Axial / transverse area strain, axial pull alone: 0.0001951
Vacancy formation volume / atomic volume: 0.7
Diffusivity change at critical stress: 11.01 %
Vacancy formation energy: 1.3 eV
Vacancy storage / elastic storage: 3.634e-11
Expansion mismatch 14 ppm/K, cooling 50 K
Thermal stress after atoms redistribute, low-k: 28.36 MPa
Thermal conductivity low-k, silica: 0.3, 1.3 W/(m K)
Height above heat sink: 1000 nm
Joule heating low-k, silica: 0.091, 0.021 K
Activation energy of diffusion: 0.9 eV
Diffusivity change by heating, low-k: 0.2904 %
Time factor, use / test temperature: 7997
all tests passed
```
